# Hopf index of a gridded hopfion from a Fourier vector potential: verification in Python

```python
# Result under test: the Hopf index H = (1/16 pi^2) * integral of A.F, curl A = F,
# F_i = (1/2) eps_ijk n.(d_j n x d_k n), of a hopfion sampled on a cubic grid
# tends to 1 with an error of order h^2 when A is found by Fourier transforms.
# n: unit spin field; zeta: two-component spinor with n = zeta^+ sigma zeta;
# omega: solid angle (flux of F) per grid face; alpha: line integral of A per link;
# h: cell size in nm; R: radius beyond which n = +z; f(r): profile from 0 to pi.
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.optimize import brentq

R = 100.0                 # nm
BOX = 240.0               # nm
STIFFNESS = 5e-12         # J/m, rough FeGe regime
ATOMIC_SPACING = 0.47     # nm, lattice period of FeGe
TEMPERATURE = 100.0       # K
FILM = 120.0              # nm, film thickness used to size escaping flux


def profile(r):
    u = np.minimum(r / R, 1.0)
    return np.pi * u * (15 - 10 * u**2 + 3 * u**4) / 8


def profile_slope(r):
    u = np.minimum(r / R, 1.0)
    return np.pi / R * 15 / 8 * (1 - u**2)**2


def spinor(x, y, z):
    r = np.sqrt(x * x + y * y + z * z)
    f = profile(r)
    s = np.sin(f) / np.maximum(r, 1e-12)
    return np.array([np.cos(f) + 1j * s * z, s * (1j * x - y)])


def spins(zeta):
    p = 2 * np.conj(zeta[0]) * zeta[1]
    return np.array([p.real, p.imag, abs(zeta[0])**2 - abs(zeta[1])**2])


def grid(size, h):
    c = (np.arange(size) - size // 2) * h
    return np.meshgrid(c, c, c, indexing="ij")


def dot(a, b):
    return a[0] * b[0] + a[1] * b[1] + a[2] * b[2]


def triple(a, b, c):
    return (a[0] * (b[1] * c[2] - b[2] * c[1])
            + a[1] * (b[2] * c[0] - b[0] * c[2])
            + a[2] * (b[0] * c[1] - b[1] * c[0]))


def solid_angle(a, b, c):
    return 2 * np.arctan2(triple(a, b, c), 1 + dot(a, b) + dot(b, c) + dot(c, a))


def face_flux(n):
    omega = np.empty_like(n)
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        nj = np.roll(n, -1, axis=j + 1)
        nk = np.roll(n, -1, axis=k + 1)
        njk = np.roll(nj, -1, axis=k + 1)
        omega[i] = solid_angle(n, nj, njk) + solid_angle(n, njk, nk)
    return omega


def wavevectors(size):
    full = 2 * np.pi * np.fft.fftfreq(size)
    half = 2 * np.pi * np.fft.rfftfreq(size)
    return [full[:, None, None], full[None, :, None], half[None, None, :]]


def link_potential(omega):
    size = omega.shape[1]
    d = [np.exp(1j * k) - 1 for k in wavevectors(size)]
    d2 = abs(d[0])**2 + abs(d[1])**2 + abs(d[2])**2
    d2[0, 0, 0] = 1.0
    w = [rfftn(o) for o in omega]
    alpha = np.empty_like(omega)
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        a = -(np.conj(d[j]) * w[k] - np.conj(d[k]) * w[j]) / d2
        alpha[i] = irfftn(a, s=omega.shape[1:])
    return alpha


def index_sum(alpha, omega):
    total = sum(np.sum(alpha[i] * np.roll(omega[i], -1, axis=i)) for i in range(3))
    return total / (16 * np.pi**2)


def cube_flux(omega):
    return sum(np.roll(omega[i], -1, axis=i) - omega[i] for i in range(3))


def charged_cubes(omega):
    return int(np.count_nonzero(np.rint(cube_flux(omega) / (4 * np.pi))))


def hopf_flux(n):
    omega = face_flux(n)
    return index_sum(link_potential(omega), omega), omega


def hopf_central(n):
    # Point values of F from central differences, continuum wavevectors for A.
    size = n.shape[1]
    g = [(np.roll(n, -1, axis=i + 1) - np.roll(n, 1, axis=i + 1)) / 2
         for i in range(3)]
    field = np.array([triple(n, g[(i + 1) % 3], g[(i + 2) % 3]) for i in range(3)])
    k = wavevectors(size)
    k2 = k[0]**2 + k[1]**2 + k[2]**2
    k2[0, 0, 0] = 1.0
    w = [rfftn(c) for c in field]
    kw = (k[0] * w[0] + k[1] * w[1] + k[2] * w[2]) / k2
    total, longitudinal = 0.0, 0.0
    for i in range(3):
        j, m = (i + 1) % 3, (i + 2) % 3
        a = irfftn(1j * (k[j] * w[m] - k[m] * w[j]) / k2, s=field.shape[1:])
        total += np.sum(a * field[i])
        longitudinal += np.sum(irfftn(k[i] * kw, s=field.shape[1:])**2)
    return total / (16 * np.pi**2), np.sqrt(longitudinal / np.sum(field**2))


def largest_angle(n):
    low = min(np.min(dot(n, np.roll(n, -1, axis=i + 1))) for i in range(3))
    return np.degrees(np.arccos(np.clip(low, -1, 1)))


# Continuum: A from the spinor, F from the spins, against the radial density.
rng = np.random.default_rng(7)
points = rng.uniform(-50, 50, size=(3, 200))
step = 0.01
zeta0 = spinor(*points)
dz, dn = [], []
for i in range(3):
    e = np.zeros((3, 1))
    e[i] = step
    zp, zm = spinor(*(points + e)), spinor(*(points - e))
    dz.append((zp - zm) / (2 * step))
    dn.append((spins(zp) - spins(zm)) / (2 * step))
n0 = spins(zeta0)
density = sum(2 * np.sum(np.conj(zeta0) * dz[i], axis=0).imag
              * triple(n0, dn[(i + 1) % 3], dn[(i + 2) % 3]) for i in range(3))
rad = np.sqrt(np.sum(points**2, axis=0))
radial_density = 8 * np.sin(profile(rad))**2 * profile_slope(rad) / rad**2
assert np.max(abs(density - radial_density)) < 1e-5 * np.max(radial_density)
continuum = quad(lambda r: 2 / np.pi * np.sin(profile(r))**2 * profile_slope(r), 0, R)[0]
assert abs(continuum - 1) < 1e-8

# Linking number of the curves n = -z and n = +x by the Gauss double integral.
table_r = np.linspace(0, R, 200001)
table_f = profile(table_r)


def constant_spin_curve(z1, z2, count=600):
    phase = np.exp(2j * np.pi * np.arange(count) / count)
    a, b = z1 * phase, z2 * phase
    f = np.arccos(a.real)
    r = np.interp(f, table_f, table_r)
    return (r / np.sin(f))[:, None] * np.column_stack([b.imag, -b.real, a.imag])


curve1 = constant_spin_curve(0.0, 1.0)
curve2 = constant_spin_curve(np.sqrt(0.5), np.sqrt(0.5))
assert np.allclose(spins(spinor(*curve2.T))[0], 1, atol=1e-6)
assert np.allclose(spins(spinor(*curve1.T))[2], -1, atol=1e-6)
t1 = (np.roll(curve1, -1, axis=0) - np.roll(curve1, 1, axis=0)) / 2
t2 = (np.roll(curve2, -1, axis=0) - np.roll(curve2, 1, axis=0)) / 2
sep = curve1[:, None, :] - curve2[None, :, :]
cross = np.cross(t1[:, None, :], t2[None, :, :])
linking = np.sum(np.sum(sep * cross, axis=2)
                 / np.sum(sep**2, axis=2)**1.5) / (4 * np.pi)
assert abs(linking - 1) < 2e-3

ring = brentq(lambda r: profile(r) - np.pi / 2, 1, 99)
print(f"outer radius R = {R:.0f} nm, box edge = {BOX:.0f} nm")
print(f"radius of the ring n = -z: {ring:.2f} nm")
print(f"continuum index from radial integral: {continuum:.8f}")
print(f"Gauss linking number of n=-z and n=+x curves: {linking:.5f}")

# Refinement of the grid.
print("cell/nm  N  largest neighbour angle/deg  H(face flux)  H(central diff.)  charged cubes")
cells = [20.0, 8.0, 6.0, 4.0, 3.0, 2.0]
h_flux, h_central = {}, {}
for h in cells:
    size = int(round(BOX / h))
    zeta = spinor(*grid(size, h))
    n = spins(zeta)
    h_flux[h], omega = hopf_flux(n)
    h_central[h], share = hopf_central(n)
    charged = charged_cubes(omega)
    print(f"{h:5.1f} {size:4d} {largest_angle(n):8.2f} {h_flux[h]:11.6f}"
          f" {h_central[h]:11.6f} {charged:4d}")
    if h <= 8:
        assert charged == 0
        assert np.max(abs(cube_flux(omega))) < 1e-11
    if h == 4.0:
        n4, omega4, share4 = n, omega, share
        alpha = link_potential(omega)
        for i in range(3):
            j, k = (i + 1) % 3, (i + 2) % 3
            curl = (np.roll(alpha[k], -1, axis=j) - alpha[k]
                    - np.roll(alpha[j], -1, axis=k) + alpha[j])
            assert np.max(abs(curl - omega[i])) < 1e-10
        # Potential from spinor overlaps, with no Fourier transform at all.
        phases = np.array([2 * np.angle(np.sum(np.conj(zeta)
                           * np.roll(zeta, -1, axis=i + 1), axis=0)) for i in range(3)])
        h_overlap = index_sum(phases, omega)
        assert abs(h_overlap - h_flux[h]) < 1e-9
fine_n, fine_omega = n, omega

fine_cells = cells[1:]
for values in (h_flux, h_central):
    errors = [abs(values[h] - 1) for h in fine_cells]
    assert all(b < a for a, b in zip(errors, errors[1:]))


def order(values):
    return np.log(abs(values[3.0] - 1) / abs(values[2.0] - 1)) / np.log(1.5)


def extrapolate(values):
    return (9 * values[2.0] - 4 * values[3.0]) / 5


assert abs(order(h_flux) - 2) < 0.25 and abs(order(h_central) - 2) < 0.3
assert abs(extrapolate(h_flux) - 1) < 3e-3
assert share4 > 1e-4
print(f"order of error, 3 to 2 nm: face flux {order(h_flux):.3f},"
      f" central differences {order(h_central):.3f}")
print(f"extrapolated index (3 and 2 nm): face flux {extrapolate(h_flux):.6f},"
      f" central differences {extrapolate(h_central):.6f}")
print(f"index at 4 nm from spinor overlaps, no Fourier step: {h_overlap:.6f}")
print(f"difference from the Fourier result: {abs(h_overlap - h_flux[4.0]):.1e}")
print(f"longitudinal share of F at 4 nm, central differences: {share4:.2e}")
print(f"largest net cube flux at 4 nm, face flux: {np.max(abs(cube_flux(omega4))):.1e} rad")

# A larger box, and controls with other indices.
h_big, _ = hopf_flux(spins(spinor(*grid(80, 4.0))))
assert abs(h_big - h_flux[4.0]) < 1e-9
print(f"change of index at 4 nm, box 240 to 320 nm: {abs(h_big - h_flux[4.0]):.1e}")
h_mirror, _ = hopf_flux(np.ascontiguousarray(n4[:, :, :, ::-1]))
assert abs(h_mirror + 1) < 0.1
print(f"mirrored hopfion at 4 nm: {h_mirror:.6f}")
double = {}
for h in (4.0, 3.0):
    zeta = spinor(*grid(int(round(BOX / h)), h))
    zeta[1] = zeta[1]**2
    zeta /= np.sqrt(np.sum(abs(zeta)**2, axis=0))
    double[h], _ = hopf_flux(spins(zeta))
assert round(double[3.0]) == 2 and abs(double[3.0] - 2) < abs(double[4.0] - 2)
print(f"double hopfion: {double[4.0]:.5f} at 4 nm, {double[3.0]:.5f} at 3 nm")

# Emergent magnetic field at the centre, B = hbar F / (2 e).
flux_to_tesla = const.hbar / (2 * const.e) * 1e18
mid = fine_n.shape[1] // 2
b_grid = flux_to_tesla * fine_omega[2][mid, mid, mid] / 2.0**2
b_formula = flux_to_tesla * (2 * profile_slope(0.0))**2
assert abs(b_grid / b_formula - 1) < 0.05
print(f"emergent field at centre: {b_grid:.3f} T (2 nm grid), {b_formula:.3f} T (formula)")

# Effects left out of the smooth, closed, zero-temperature texture.
kT = const.k * TEMPERATURE
print(f"rough inputs: stiffness {STIFFNESS*1e12:.1f} pJ/m, lattice period"
      f" {ATOMIC_SPACING:.2f} nm, temperature {TEMPERATURE:.0f} K")
atomic_error = abs(1 - h_flux[2.0]) * (ATOMIC_SPACING / 2.0)**2
print(f"index error scaled by h^2 to the lattice period: {atomic_error:.1e}")
atomic_angle = np.degrees(2 * profile_slope(0.0) * ATOMIC_SPACING)
print(f"largest turn per lattice period at the centre: {atomic_angle:.2f} deg")

bond_sum = 2.0 * sum(np.sum(2 * (1 - dot(fine_n, np.roll(fine_n, -1, axis=i + 1))))
                     for i in range(3))
radial = quad(lambda r: 32 * np.pi / 3 * (r**2 * profile_slope(r)**2
              + 2 * np.sin(profile(r))**2), 0, R)[0]
assert abs(bond_sum / radial - 1) < 0.02
energy = STIFFNESS * radial * 1e-9
print(f"exchange energy: {energy/const.e:.2f} eV; thermal energy kT:"
      f" {kT/const.e*1e3:.3f} meV; ratio {energy/kT:.0f}")

h = 4.0
size = n4.shape[1]
d2 = sum(abs(np.exp(1j * k) - 1)**2 for k in wavevectors(size))
d2[0, 0, 0] = 1.0
amplitude = np.sqrt(kT / (2 * STIFFNESS * h * 1e-9) / d2)
amplitude[0, 0, 0] = 0.0
hot, tilts = [], []
for sample in range(4):
    noise = np.array([irfftn(rfftn(rng.standard_normal((size,) * 3)) * amplitude,
                             s=(size,) * 3) for _ in range(3)])
    tilts.append(np.mean(noise**2))
    warm = n4 + noise - dot(noise, n4) * n4
    warm /= np.sqrt(dot(warm, warm))
    value, omega = hopf_flux(warm)
    assert charged_cubes(omega) == 0
    hot.append(value)
assert max(abs(np.array(hot) - h_flux[4.0])) < 0.1
rms = np.sqrt(np.mean(tilts))
print(f"thermal tilt per component, 4 nm cells: {np.degrees(rms):.2f} deg rms")
print(f"same, scaled classically to the lattice period (overestimate, quantum freeze-out ignored):"
      f" {np.degrees(rms*np.sqrt(h/ATOMIC_SPACING)):.2f} deg rms")
print("index of four thermal snapshots at 4 nm: " + ", ".join(f"{v:.5f}" for v in hot))
print(f"mean index shift of these four snapshots (not resolved from zero): {np.mean(hot)-h_flux[4.0]:+.5f}")

plane = omega4[2][:, :, size // 2 + int(round(FILM / 2 / h))]
assert abs(np.sum(plane)) < 1e-9
escaping = np.sum(plane[plane > 0]) / (4 * np.pi)
print(f"upward grid flux through z = {FILM/2:.0f} nm (surface of a {FILM:.0f} nm film):"
      f" {escaping:.4f} of 4 pi")
print("done: every assertion held")
```

Printed output:

```
outer radius R = 100 nm, box edge = 240 nm
radius of the ring n = -z: 28.11 nm
continuum index from radial integral: 1.00000000
Gauss linking number of n=-z and n=+x curves: 0.99994
cell/nm  N  largest neighbour angle/deg  H(face flux)  H(central diff.)  charged cubes
 20.0   12   131.44    0.043514    0.087851    4
  8.0   30    53.77    0.956155    0.674696    0
  6.0   40    40.40    0.975355    0.801591    0
  4.0   60    26.97    0.989055    0.906442    0
  3.0   80    20.24    0.993846    0.946257    0
  2.0  120    13.50    0.997266    0.975752    0
order of error, 3 to 2 nm: face flux 2.001, central differences 1.963
extrapolated index (3 and 2 nm): face flux 1.000001, central differences 0.999347
index at 4 nm from spinor overlaps, no Fourier step: 0.989055
difference from the Fourier result: 0.0e+00
longitudinal share of F at 4 nm, central differences: 1.20e-02
largest net cube flux at 4 nm, face flux: 1.5e-16 rad
change of index at 4 nm, box 240 to 320 nm: 0.0e+00
mirrored hopfion at 4 nm: -0.989055
double hopfion: 1.97295 at 4 nm, 1.98478 at 3 nm
emergent field at centre: 4.564 T (2 nm grid), 4.568 T (formula)
rough inputs: stiffness 5.0 pJ/m, lattice period 0.47 nm, temperature 100 K
index error scaled by h^2 to the lattice period: 1.5e-04
largest turn per lattice period at the centre: 3.17 deg
exchange energy: 204.77 eV; thermal energy kT: 8.617 meV; ratio 23763
thermal tilt per component, 4 nm cells: 5.30 deg rms
same, scaled classically to the lattice period (overestimate, quantum freeze-out ignored): 15.47 deg rms
index of four thermal snapshots at 4 nm: 0.98858, 0.98866, 0.98864, 0.98935
mean index shift of these four snapshots (not resolved from zero): -0.00025
upward grid flux through z = 60 nm (surface of a 120 nm film): 0.0094 of 4 pi
done: every assertion held
```
